# The limiting current of a pulsed silver deposit

**Student:** In steady plating the limiting current density is $i_L=nFDc_b/\delta$. If I pulse with duty cycle $g$, only the mean current $g\,i_p$ has to cross the diffusion layer. So the peak limit should be $i_L/g$.

**Lecturer:** That accounts for the mean flux, but the surface is also drained within each pulse. To include this, we need premises and conventions.

- Distance $x$ is measured from a flat cathode, and deposition currents are counted positive. The ion has concentration $c(x,t)$ and diffusivity $D$, and $n$ electrons deposit one ion.
- Ions move by diffusion alone for $0<x<\delta$, and $c=c_b$ at $x=\delta$.
- The current density is $i_p$ for a time $t_\text{on}$ and zero for a time $t_\text{off}$. All of it deposits metal. The duty cycle is $g=t_\text{on}/(t_\text{on}+t_\text{off})$, with $0<g<1$.
- The pulse train has run long enough for $c$ to repeat from period to period.
- Ibl's model splits the layer at $x=\delta_p<\delta$. Outside, the profile is linear and constant in time. Inside, it is linear at the end of each pulse and at the end of each pause.

The peak limiting current density $i_{pl}$ is the value of $i_p$ at which the surface concentration just reaches zero at the end of each pulse.

**Student:** What flux flows through the outer part?

**Lecturer:** Over one period no ions accumulate between the cathode and any plane $x$. The mean flux through that plane therefore equals the mean consumption at the cathode, $g\,i_p/(nF)$. In the outer part the flux is constant in time by premise, so it equals this mean at every moment. Fick's law gives the outer slope, and with $c_e$ for the concentration at $\delta_p$,

$$c_b-c_e=\frac{g\,i_p}{nFD}\,(\delta-\delta_p).\tag{1}$$

**Student:** And the inner part?

**Lecturer:** Its two straight lines follow from the current at the cathode. At the end of the pause the current is zero, so the surface slope is zero. A straight line with zero slope is flat, and the whole inner layer is at $c_e$. At the end of the pulse the surface slope is $i_p/(nFD)$, and the line must meet $c_e$ at $\delta_p$:

$$c(x)=c_e-\frac{i_p}{nFD}\,(\delta_p-x),\qquad 0\le x\le\delta_p.\tag{2}$$

The ions lost from the inner layer during the pulse, per unit area, form the triangle between the two lines:

$$\int_0^{\delta_p}\frac{i_p}{nFD}\,(\delta_p-x)\,dx=\frac{i_p\,\delta_p^2}{2nFD}.\tag{3}$$

**Student:** Then I set this equal to the ions deposited, $i_pt_\text{on}/(nF)$, and get $\delta_p=\sqrt{2Dt_\text{on}}$.

**Lecturer:** You have left out the ions that enter from outside during the pulse. They amount to $g\,i_pt_\text{on}/(nF)$. The loss is consumption minus supply:

$$\frac{i_p\,\delta_p^2}{2nFD}=\frac{i_pt_\text{on}}{nF}-\frac{g\,i_pt_\text{on}}{nF}=\frac{(1-g)\,i_pt_\text{on}}{nF}.$$

The current cancels, and

$$\boxed{\delta_p=\sqrt{2Dt_\text{on}(1-g)}}\tag{4}$$

The pause restores the same amount. From the definition of $g$, $t_\text{off}=t_\text{on}(1-g)/g$, so the supply during the pause is $g\,i_pt_\text{off}/(nF)=(1-g)\,i_pt_\text{on}/(nF)$.

**Student:** I object to the plane $\delta_p$. At the end of the pulse the slope just inside it is $i_p/(nFD)$, and just outside it is $g\,i_p/(nFD)$. The flux cannot have both values.

**Lecturer:** The objection is right: the straight lines do not solve the diffusion equation at that point. They satisfy two weaker demands, the correct slope at the cathode and the correct ion balance over the whole inner layer. We can calculate what this costs once we have the limit.

At the limit, $c(0)=0$ in (2), so $c_e=i_{pl}\,\delta_p/(nFD)$. Put this into (1) with $i_p=i_{pl}$:

$$c_b=\frac{i_{pl}}{nFD}\left[\delta_p+g(\delta-\delta_p)\right]=\frac{i_{pl}\,\delta}{nFD}\left[g+(1-g)\frac{\delta_p}{\delta}\right].$$

Since $nFDc_b/\delta=i_L$,

$$\boxed{i_{pl}=\frac{i_L}{g+(1-g)\,\delta_p/\delta}}\tag{5}$$

**Student:** Must $\delta_p$ be much smaller than $\delta$ for this?

**Lecturer:** The algebra used $\delta_p<\delta$, together with the premise of a steady outer part. Your estimate $i_L/g$ needs a different condition: the second term in the denominator must be small compared with the first, which means $(1-g)\,\delta_p\ll g\,\delta$. At small $g$ this is stricter than $\delta_p\ll\delta$.

**Student:** At least pulsing lets me plate faster on average.

**Lecturer:** Equation (5) says otherwise. The mean current density at the limit is

$$g\,i_{pl}=i_L\,\frac{g}{g+(1-g)\,\delta_p/\delta}<i_L,$$

because the second term in the denominator is positive. The peak can exceed $i_L$, but the mean cannot.

**Student:** Now the cost of the straight lines.

**Lecturer:** Drop Ibl's split and keep the other premises. The depletion $w=c_b-c$ obeys $\partial_tw=D\,\partial_x^2w$, with $w=0$ at $x=\delta$ and $-D\,\partial_xw=i(t)/(nF)$ at $x=0$. Define

$$a_k(t)=\int_0^\delta w\cos\frac{\lambda_kx}{\delta}\,dx,\qquad \lambda_k=\left(k-\tfrac12\right)\pi,\quad k=1,2,\dots$$

Differentiate in time, insert the diffusion equation and integrate by parts twice. The boundary terms at $\delta$ vanish because $\cos\lambda_k=0$ and $w(\delta)=0$. The surface flux remains at $x=0$:

$$\frac{da_k}{dt}=\frac{i(t)}{nF}-\frac{a_k}{\tau_k},\qquad \tau_k=\frac{\delta^2}{D\lambda_k^2}.$$

Let $A_k$ be the value at the end of a pulse. The pause reduces it to $A_ke^{-t_\text{off}/\tau_k}$, and the next pulse must bring it back:

$$A_k=\frac{i_p\tau_k}{nF}\left(1-e^{-t_\text{on}/\tau_k}\right)+A_ke^{-(t_\text{on}+t_\text{off})/\tau_k}.$$

With $t_\text{on}+t_\text{off}=t_\text{on}/g$ this gives

$$A_k=\frac{i_p\tau_k}{nF}\,R_k,\qquad R_k=\frac{1-e^{-t_\text{on}/\tau_k}}{1-e^{-t_\text{on}/(g\tau_k)}}.$$

**Student:** Is the surface poorest at the end of the pulse here too?

**Lecturer:** Yes. Since $R_k<1$, each $a_k$ stays below $i_p\tau_k/(nF)$, so it rises throughout the pulse, and it falls throughout the pause. The cosines are orthogonal on $0<x<\delta$ with squared norm $\delta/2$, so $w(0)=(2/\delta)\sum_ka_k$. Setting $w(0)=c_b$ at the end of the pulse gives

$$\frac{i_L}{i_{pl}^{\,\text{series}}}=\sum_{k=1}^\infty\frac{2}{\lambda_k^2}\,R_k=1-\sum_{k=1}^\infty\frac{2}{\lambda_k^2}\,(1-R_k).\tag{6}$$

The second form uses $\sum_k2/\lambda_k^2=1$. This is the case of constant current, where every $R_k=1$ and the limit is $i_L$.

**Student:** Now put in silver, with pulses of 0.1 ms at 20 percent duty.

**Lecturer:** Take a model bath in which one electron deposits one silver ion, so $n=1$. I assume $D=$ 10⁻⁹ m²/s, $\delta=$ 50 µm and $c_b=$ 100 mol/m³. The results belong to this model bath.

1. The steady limit is $i_L=FDc_b/\delta=$ 19.3 mA/cm².
2. Equation (4) gives $\delta_p=$ 0.400 µm, so $\delta_p/\delta=$ 0.00800, and the condition $\delta_p<\delta$ is met.
3. The second term in the denominator of (5) is $(1-g)\,\delta_p/\delta=$ 0.00640, which is 3.20 percent of the first term, $g$.
4. Equation (5) gives $i_{pl}=$ 93.5 mA/cm². Your estimate $i_L/g$ would be 96.5 mA/cm².
5. The mean current density at the limit is $g\,i_{pl}=$ 18.7 mA/cm², below $i_L$.

**Student:** And the series?

**Lecturer:** Equation (6) gives 94.3 mA/cm², so the straight lines put the peak limit 0.87 percent too low. The error sits in the pulsating term: the series replaces 0.00640 by 0.00461. For this bath and pulse train, the larger term $g$ is the same in both results, and that keeps the error in $i_{pl}$ small.